\section*{Can I use $m^2/(3s)$ for the anomalous moment from a massive photon?}

\textbf{Question.} I add to QED a neutral vector field of mass squared $s$ and zero width, coupled to the muon's vector current with the same charge $e$ as the photon. In my model I take $\sqrt{s}=775$ MeV, which I call the $\rho$ mass, and I assume a round muon mass $m=106$ MeV. The one-loop contribution to $a=(g-2)/2$ is supposed to be
\begin{equation}
a=\frac{\alpha}{\pi}\,K,\qquad
K=\int_0^1 dx\,\frac{x^2(1-x)}{x^2+(1-x)\,s/m^2}.
\label{eq:kernel}
\end{equation}
I would like to replace $K$ by its heavy-mass form $m^2/(3s)$, both at this mass and when I lower $s$ towards $m^2$. At my mass $m^2/s$ is $1.9\,\%$, so I expect an error of about that size. Is this right? Where does the kernel come from, and how large is the error really?

\bigskip
\textbf{Answer.} The replacement overestimates $a$ by $14.0\,\%$ at your mass, and by a factor of $3.19$ at $s=m^2$. The expansion in $m^2/s$ contains a logarithm that your error estimate misses. I first go through the wrong argument, then locate the fault and repair it.

I use $\hbar=c=1$, the metric $(+,-,-,-)$, $\alpha=e^2/(4\pi)$ and the abbreviations
\begin{equation}
r=\frac{s}{m^2},\qquad D(x)=x^2+r(1-x).
\end{equation}
From here on $K$ is written as a function of $r$. Your setting is $r_\rho=53.5$, and all numbers below belong to your model with its assumed muon mass.

\subsection*{1. The wrong attempt}

\textbf{The argument in this section is wrong, and so are its results.} It runs as follows. Since $x^2\le 1$, the term $x^2$ in the denominator is smaller than the term containing $r$ by a factor of order $1/r$. Drop it:
\begin{equation}
x^2+r(1-x)\;\longrightarrow\;r(1-x)
\quad\text{for all }0\le x\le1.
\qquad\textbf{(wrong)}
\label{eq:fault}
\end{equation}
The factor $1-x$ cancels, and what remains is
\begin{equation}
K_{\rm w}(r)=\frac1r\int_0^1 x^2\,dx=\frac{1}{3r}=\frac{m^2}{3s},
\label{eq:kw}
\end{equation}
supposedly with a relative error of about $1/r$. At the $\rho$ mass this gives
\begin{equation}
K_{\rm w}=0.00624,\qquad a_{\rm w}=1.45 \times 10^{-5}
\quad\text{to about }1.9\,\%.
\qquad\textbf{(wrong)}
\end{equation}
Formula \eqref{eq:kw} is smooth and shows no sign of trouble as $r$ decreases, so the attempt keeps it down to $s=m^2$:
\begin{equation}
K_{\rm w}(1)=\frac13,\qquad a_{\rm w}=7.74 \times 10^{-4}.
\qquad\textbf{(wrong)}
\end{equation}

\subsection*{2. The symptom}

You can see that this fails without evaluating \eqref{eq:kernel}. At $r=1$ the denominator is $D=(x-\tfrac12)^2+\tfrac34\ge\tfrac34$, so
\begin{equation}
K(1)\le\frac43\int_0^1x^2(1-x)\,dx=\frac19 .
\end{equation}
The attempt's value is three times this upper bound.

The trouble grows at smaller $r$. Setting $r=0$ in \eqref{eq:kernel}, and differentiating under the integral for $r>0$, gives
\begin{equation}
K(0)=\int_0^1(1-x)\,dx=\frac12,\qquad
\frac{dK}{dr}=-\int_0^1\frac{x^2(1-x)^2}{D^2}\,dx<0 .
\label{eq:mono}
\end{equation}
Thus $K$ decreases monotonically, and a massive vector contributes less than the Schwinger term $\alpha/(2\pi)$ of a massless one. Yet $K_{\rm w}$ exceeds $1/2$ for $r<2/3$ and diverges as $r\to0$.

These two checks concern $s$ of order $m^2$ and below. The check that also exposes the attempt at the $\rho$ mass is to calculate the correction that was claimed to be of relative order $1/r$. Expanding the integrand one step further gives
\begin{equation}
\frac{x^2(1-x)}{D}=\frac{x^2}{r}-\frac{x^4}{r^2(1-x)}+\dots
\label{eq:naive}
\end{equation}
The second term cannot be integrated up to $x=1$. With a cutoff $\eta$, and with $x^4/(1-x)=1/(1-x)-(1+x+x^2+x^3)$,
\begin{equation}
\int_0^{1-\eta}\frac{x^4}{1-x}\,dx=\ln\frac1\eta-\frac{25}{12}+O(\eta).
\label{eq:div}
\end{equation}
The coefficient that the attempt took to be of order one is logarithmically divergent, so its error estimate has no basis.

\subsection*{3. The faulty line}

The fault is in line \eqref{eq:fault}. It compares $x^2$ with $r$, whereas the term it competes with is $r(1-x)$. The parameter of the geometric series \eqref{eq:naive} is
\begin{equation}
w(x)=\frac{x^2}{r(1-x)},
\end{equation}
which is unbounded near $x=1$ for every finite $r$. It exceeds one for $x>x_*$, where
\begin{equation}
x_*=\frac{\sqrt{r^2+4r}-r}{2},\qquad
1-x_*=\frac{x_*^2}{r}\simeq\frac1r\quad(r\gg1).
\end{equation}
In the strip $x_*<x<1$ the discarded term is the larger of the two. At $x=1$ the true integrand vanishes, while the approximate one equals $1/r$.

At $r=1$ the strip covers $38.2\,\%$ of the integration range, so there is no small parameter. At $r_\rho$ it covers $1.80\,\%$, but the damage extends beyond it. Throughout $1/r\ll1-x\ll1$ the relative error of the integrand is about $1/[r(1-x)]$, and integrating this over $x$ produces $(\ln r)/r$.

\subsection*{4. The mended derivation}

\textbf{The kernel.} Write $\hat k=\gamma^\mu k_\mu$ and $\sigma^{\mu\nu}=\frac i2[\gamma^\mu,\gamma^\nu]$. Let $p$ and $p'$ be the incoming and outgoing on-shell muon momenta, with $q=p'-p$. The sign $\doteq$ means equality between the spinors $\bar u(p')$ and $u(p)$. The form factors are defined by
\begin{equation}
\Gamma^\mu\doteq F_1(q^2)\,\gamma^\mu+F_2(q^2)\,\frac{i\sigma^{\mu\nu}q_\nu}{2m},
\qquad a=F_2(0).
\end{equation}
Self-energy insertions on the external lines multiply $\gamma^\mu$, so at one loop $F_2$ comes from the vertex graph. Divergent terms are understood in dimensional regularisation, and each propagator denominator carries $+i0$.

The vector propagator is $-i(g_{\nu\rho}-k_\nu k_\rho/s)/(k^2-s)$. In its $k_\nu k_\rho$ part each $\hat k$ cancels the neighbouring muon propagator, because $\bar u(p')\,\hat k\,(\hat p'-\hat k-m)^{-1}=-\bar u(p')$, and likewise on the right. That part is therefore a multiple of $\gamma^\mu$ and does not enter $F_2$. The $g_{\nu\rho}$ part gives
\begin{equation}
\delta\Gamma^\mu=-ie^2\int\frac{d^4k}{(2\pi)^4}\,
\frac{\gamma^\nu(\hat p'-\hat k+m)\gamma^\mu(\hat p-\hat k+m)\gamma_\nu}
{(k^2-s)(k^2-2k\cdot p')(k^2-2k\cdot p)} .
\end{equation}
Give the three denominators the Feynman parameters $1-x$, $y$ and $z$, with $x=y+z$, and shift to $\ell=k-yp'-zp$. The product of the three reciprocal denominators becomes $2\int dy\,dz\,(\ell^2-\Delta)^{-3}$, taken over $y,z\ge0$ and $y+z\le1$, with
\begin{equation}
\Delta=x^2m^2+(1-x)s-yz\,q^2 .
\end{equation}

In the numerator, terms linear in $\ell$ integrate to zero. The quadratic term, which holds the ultraviolet divergence, is a multiple of $\gamma^\mu$ after angular averaging. The part independent of $\ell$ is
\begin{equation}
N^\mu=-2\hat v\gamma^\mu\hat v'+4m(v+v')^\mu-2m^2\gamma^\mu ,
\end{equation}
where $v=(1-x)p'-(1-z)q$ and $v'=(1-x)p+(1-y)q$. The Dirac equation gives $\gamma^\mu\hat q\doteq2p'^\mu-2m\gamma^\mu$, $\hat q\gamma^\mu\doteq2m\gamma^\mu-2p^\mu$ and $\hat q\gamma^\mu\hat q\doteq-q^2\gamma^\mu$. With these,
\begin{equation}
\begin{aligned}
N^\mu\doteq{}&2\left[(2-4x+x^2)m^2-(1-y)(1-z)q^2\right]\gamma^\mu\\
&+2m\,x(1-x)\,(p+p')^\mu+2m(1+x)(z-y)\,q^\mu .
\end{aligned}
\end{equation}
The $q^\mu$ term is odd under $y\leftrightarrow z$ while $\Delta$ is even, so it integrates to zero. By the Gordon identity, $(p+p')^\mu\doteq2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu$, the coefficient of $i\sigma^{\mu\nu}q_\nu/(2m)$ in $N^\mu$ is $-4m^2x(1-x)$. After Wick rotation the momentum integral is
\begin{equation}
\int\frac{d^4\ell}{(2\pi)^4}\,\frac{1}{(\ell^2-\Delta)^3}=-\frac{i}{32\pi^2\Delta},
\end{equation}
and collecting the factors gives
\begin{equation}
F_2(q^2)=\frac{\alpha}{\pi}\int dy\,dz\,\frac{m^2x(1-x)}{\Delta}.
\end{equation}
At $q^2=0$ we have $\Delta=m^2D(x)$. The integrand then depends on $y$ and $z$ through their sum, so $dy\,dz\to x\,dx$, and \eqref{eq:kernel} follows. It holds at order $\alpha$ for an on-shell lepton and a zero-width vector with vector coupling $e$, for any $s>0$.

\textbf{What the attempt discards.} Subtracting the true integrand from $x^2/r$ leaves $x^4/(rD)$. Hence, for every $r>0$,
\begin{equation}
K(r)=\frac{1-3J(r)}{3r},\qquad J(r)=\int_0^1\frac{x^4}{D}\,dx>0 .
\label{eq:rem}
\end{equation}
The integrand of $J$ is bounded by $x^2$ and, for $x<1$, decreases to zero as $r$ grows. By dominated convergence $J\to0$, so $K\to m^2/(3s)$ for $s\gg m^2$ in the sense that $3rK\to1$. The heavy-mass form is thus the correct limit, and it lies above $K$ at every finite $s$.

\textbf{The closed form.} Keep the whole denominator and divide the polynomials:
\begin{equation}
\frac{x^2(1-x)}{D}=1-r-x-\frac{r(r-2)}{2}\,\frac{D'}{D}-\frac{r(r^2-4r+2)}{2}\,\frac1D ,
\end{equation}
where $D'=2x-r$. Since $D(0)=r$ and $D(1)=1$, integration gives
\begin{equation}
K(r)=\frac12-r+\frac{r(r-2)}{2}\ln r-\frac{r(r^2-4r+2)}{2}\,I(r),
\label{eq:closed}
\end{equation}
with $I=\int_0^1dx/D$. For $r>4$ the zeros of $D$ are $r(1\pm\beta)/2$, both above $x=1$, and partial fractions apply. For $r<4$ one completes the square. The results are
\begin{equation}
I(r)=
\begin{cases}
\dfrac{1}{r\beta}\ln\dfrac{1+\beta}{1-\beta}, & \beta=\sqrt{1-4/r},\quad r>4,\\[2ex]
\dfrac{2}{rb}\arctan b, & b=\sqrt{4/r-1},\quad 0<r<4,
\end{cases}
\end{equation}
and both branches tend to $I(4)=1/2$. In particular,
\begin{equation}
K(1)=\frac{\pi}{3\sqrt3}-\frac12=0.105,\qquad
K(4)=8\ln2-\frac{11}{2}=0.0452.
\end{equation}
The first value respects the bound $1/9$ that the attempt violated.

\textbf{The large-mass expansion.} Now expand after integrating. Put $\epsilon=1/r$. Because $1-\beta^2=4\epsilon$, the logarithm in $I$ equals $\ln r+2\Lambda$ with $\Lambda=\ln[(1+\beta)/2]$. With $C=(1-4\epsilon+2\epsilon^2)/\beta$, equation \eqref{eq:closed} becomes
\begin{equation}
K=\frac12-\frac1\epsilon-\frac{C\Lambda}{\epsilon^2}+\frac{1-2\epsilon-C}{2\epsilon^2}\,\ln r .
\end{equation}
The Taylor series of the two functions are
\begin{equation}
\begin{aligned}
C&=1-2\epsilon+2\epsilon^4+12\epsilon^5+\dots,\\
-\Lambda&=\epsilon+\frac32\epsilon^2+\frac{10}{3}\epsilon^3+\frac{35}{4}\epsilon^4+\frac{126}{5}\epsilon^5+\dots
\end{aligned}
\end{equation}
The terms in $1/\epsilon$ and the constants cancel, leaving
\begin{equation}
K(r)=\frac{1}{3r}\left[1-\frac{3\ln r-\frac{25}{4}}{r}-\frac{18\ln r-\frac{291}{10}}{r^2}
+O\!\left(\frac{\ln r}{r^3}\right)\right].
\label{eq:series}
\end{equation}
The first correction to $K$ is $-(\ln r-25/12)/r^2$. This is what \eqref{eq:naive} and \eqref{eq:div} give with $\eta=1/r$: the discarded $x^2$ cuts off the divergence at the edge of the strip.

The series for $C$ and $\Lambda$ have radius of convergence $1/4$, set by the branch point of $\beta$. Expansion \eqref{eq:series} therefore converges for $s>4m^2$, and adding terms does not rescue the attempt at $s=m^2$. There the first two terms give $29/12$, which violates even $K\le1/2$ from \eqref{eq:mono}.

\subsection*{5. The size of the error}

At $\sqrt s=775$ MeV the closed form \eqref{eq:closed} gives the correct one-loop values for your model:
\begin{equation}
K=0.00547,\qquad a=\frac{\alpha}{\pi}K=1.27 \times 10^{-5}.
\end{equation}
The attempt's $a_{\rm w}=1.45 \times 10^{-5}$ is too large by $1.78 \times 10^{-6}$, or $14.0\,\%$ of the correct value. That is $7.5$ times the error you expected.

Equation \eqref{eq:series} accounts for the difference. The coefficient of $1/r$ in the bracket is not one in magnitude but $3\ln r_\rho-25/4=5.69$. Keeping this term gives $K\approx0.00557$, which is $1.9\,\%$ too high. Keeping the next as well gives $K\approx0.00548$, which is $0.17\,\%$ too high. The strip $x>x_*$ supplies $30\,\%$ of the remainder $J$, so most of the error arises outside it, where $w<1$.

For other masses, \eqref{eq:rem} gives the relative excess
\begin{equation}
E(r)=\frac{K_{\rm w}}{K}-1=\frac{3J}{1-3J},
\end{equation}
which falls monotonically with $r$ because $J$ does.

\begin{center}
\begin{tabular}{ccccc}
\hline
$s/m^2$ & $\sqrt s$ (MeV) & $K$ & $m^2/(3s)$ & $E$ (\%)\\
\hline
$1$ & $106$ & $0.105$ & $0.333$ & $219$\\
$4$ & $212$ & $0.0452$ & $0.0833$ & $84.5$\\
$10$ & $335$ & $0.0229$ & $0.0333$ & $45.3$\\
$53.5$ & $775$ & $0.00547$ & $0.00624$ & $14.0$\\
\hline
\end{tabular}
\end{center}

Solving $E=1\,\%$ gives $r=1610$. With your muon mass, $m^2/(3s)$ reaches that accuracy for $\sqrt s\ge4.26$ GeV. Your $\rho$ mass lies below this threshold, so for that accuracy use the three terms of \eqref{eq:series} or the closed form there, and use the closed form \eqref{eq:closed} when $s$ is of order $m^2$.